# Why injected self-interstitials help remove gold from silicon

**Q:** When I diffuse phosphorus into a gold-contaminated silicon wafer, gold leaves the bulk. I am told that self-interstitials injected by the phosphorus help. Why should extra silicon atoms have any effect on gold?

**A:** Because gold occupies two kinds of site. Substitutional gold, Au$_s$, sits on a lattice site, hardly moves, and is the form that shortens carrier lifetime. Interstitial gold, Au$_i$, moves fast. They exchange by the kick-out reaction

$$\mathrm{Au}_i+\mathrm{Si}_{\rm lattice}\rightleftharpoons \mathrm{Au}_s+I ,$$

where $I$ is a silicon self-interstitial. Read from right to left, an $I$ takes back the lattice site and turns gold into its mobile form. I take the injection itself as given: phosphorus diffusing at high concentration releases self-interstitials into the crystal.

**Q:** That gives a direction. How strong is the effect?

**A:** Count arrangements. Let there be $N$ lattice sites and $M$ interstitial sites, holding $N_s$, $N_i$ and $N_I$ of the three species. The number of arrangements is

$$W=\frac{N!}{N_s!\,(N-N_s)!}\;\frac{M!}{N_i!\,N_I!\,(M-N_i-N_I)!}.$$

One forward event changes $N_s\to N_s+1$, $N_i\to N_i-1$, $N_I\to N_I+1$. The number of empty interstitial sites is unchanged, so $M$ drops out of the ratio:

$$\frac{W_{\rm after}}{W_{\rm before}}=\frac{N-N_s}{N_s+1}\,\frac{N_i}{N_I+1}\simeq\frac{N N_i}{N_sN_I}.$$

The last form holds for dilute gold and large numbers. Let $\varepsilon$ be the free energy of one event, apart from this counting. In equilibrium the event leaves the probability unchanged, so the ratio times $e^{-\varepsilon/k_BT}$ equals 1. Dividing numbers by volume, with $N_L$ the lattice-site density, gives

$$\frac{C_sC_I}{C_i}=N_Le^{-\varepsilon/k_BT}\equiv K(T).$$

The same $K$ applies in a reference equilibrium, marked "eq". Define $r=C_s^{\rm eq}/C_i^{\rm eq}$ and the local supersaturation $s=C_I/C_I^{\rm eq}$. Then $K=rC_I^{\rm eq}$, and

$$C_s=\frac{KC_i}{C_I}=\frac{r\,C_i}{s}.$$

At fixed temperature and fixed $C_i$, ten times more self-interstitials means ten times less substitutional gold. In energy terms, injection raises the chemical potential of $I$ by $k_BT\ln s$. At 1273 K, $s=10$ gives $0.1097\times2.303=0.253$ eV.

An explicit sum over arrangements tests the counting. It used $10^6$ lattice sites, $3\times10^6$ interstitial sites and $\varepsilon=6.2\,k_BT$. With mean Au$_i$ held near 400, raising $I$ from 1006.5 to 4193.7 lowered Au$_s$ from 806.5 to 193.7. The logarithmic slope was $-0.9997$.

**Q:** Then injection alone should clean my wafer.

**A:** No. "Fixed $C_i$" is a strong condition, and a closed wafer does not meet it. There the total gold $C_{\rm tot}=C_s+C_i$ is fixed. Inserting $C_i=sC_s/r$,

$$C_{\rm tot}=C_s\left(1+\frac sr\right)\quad\Rightarrow\quad \frac{C_s}{C_{\rm tot}}=\frac{r}{r+s}.$$

With $r=100$, raising $s$ from 1 to 10 lowers the substitutional fraction only from 0.990 to 0.909. The gold that changed sites is still in the wafer and can return to lattice sites on cooling. Removal needs a sink at the surface that takes up Au$_i$.

**Q:** If the sink does the removing, what does injection add?

**A:** Speed, first of all. Let $x=0$ be the face and $x=L$ the midplane of a wafer doped on both faces, so that no species crosses $x=L$. Suppose $s$ is uniform and held at its face value $S$. Only Au$_i$ moves, so

$$\frac{\partial C_{\rm tot}}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2},\qquad C_i=\frac{S}{r+S}C_{\rm tot},$$

and total gold diffuses with

$$D_{\rm eff}=D_i\frac{S}{r+S}\simeq\frac{D_iS}{r}\quad(S\ll r).$$

Injection increases the share of time that a gold atom spends mobile. With a perfect sink, the slowest profile is $\sin(\pi x/2L)$ and decays at the rate $D_{\rm eff}(\pi/2L)^2$.

I compared this with a calculation that follows all three species with finite reaction rates. For $10^{10}$ cm$^{-3}$ gold, $S=10$, $L=150$ µm and the constants given below, the formula gives $9.97\times10^{-3}$ s$^{-1}$ and the calculation $9.94\times10^{-3}$ s$^{-1}$.

**Q:** But each release uses up a self-interstitial. Can the supply run out?

**A:** It can, and then $s$ is not uniform. Let $R$ be the net release rate per volume. The balances are

$$\frac{\partial C_s}{\partial t}=-R,\quad
\frac{\partial C_i}{\partial t}=D_i\frac{\partial^2C_i}{\partial x^2}+R,\quad
\frac{\partial C_I}{\partial t}=D_I\frac{\partial^2C_I}{\partial x^2}-R.$$

Adding the last two removes $R$:

$$\frac{\partial(C_i+C_I)}{\partial t}=\frac{\partial^2}{\partial x^2}(D_iC_i+D_IC_I).$$

If the mobile species store little compared with the gold being released, the left side is negligible. Then $D_iC_i+D_IC_I$ is linear in $x$. Its slope vanishes at the midplane, so it is constant. A strong sink makes $C_i$ negligible at the face, where $C_I=SC_I^{\rm eq}$. Therefore

$$D_iC_i+D_IC_I=D_ISC_I^{\rm eq}.$$

Local equilibrium gives $C_i=C_sC_I/(rC_I^{\rm eq})$. With

$$C_*=\frac{rD_IC_I^{\rm eq}}{D_i},$$

this reads $D_iC_i=D_IC_I\,C_s/C_*$, and hence

$$s=\frac{C_I}{C_I^{\rm eq}}=\frac{S}{1+C_s/C_*}.$$

For $C_s\ll C_*$ the supply keeps up. For $C_s\gg C_*$ the gold depletes the interior of self-interstitials.

**Q:** Does injection still help in the depleted case?

**A:** By the same factor, within these approximations. Neglecting storage in Au$_i$, the sum of the two gold balances is $\partial C_s/\partial t=D_i\,\partial^2C_i/\partial x^2$. From the result for $s$,

$$D_iC_i=\frac{D_i}{r}\,sC_s=\frac{D_iS}{r}\,\frac{C_s}{1+C_s/C_*}.$$

The derivative of $C_s/(1+C_s/C_*)$ with respect to $C_s$ is $(1+C_s/C_*)^{-2}$, so

$$\frac{\partial C_s}{\partial t}=S\,\frac{\partial}{\partial x}\left[\frac{D_i/r}{(1+C_s/C_*)^2}\,\frac{\partial C_s}{\partial x}\right].$$

Using $St$ as the time variable removes $S$ from the equation. With the same initial gold and a negligible face value of $C_s$, the cleaning time is proportional to $1/S$, whether the gold load is below or above $C_*$. This holds as long as storage in the mobile species is negligible; such storage makes the real gain somewhat smaller, most noticeably at light gold loads.

The heavy-load limit shows the reason. For initial gold $C_0\gg C_*$, a cleaned zone of depth $x_f$ grows from the face. Self-interstitials cross it at the flux $D_ISC_I^{\rm eq}/x_f$, and each releases one gold atom:

$$C_0\frac{dx_f}{dt}=\frac{D_ISC_I^{\rm eq}}{x_f}\quad\Rightarrow\quad t=\frac{C_0x_f^2}{2D_ISC_I^{\rm eq}}.$$

More injection means a larger supply. For $C_0=10^{14}$ cm$^{-3}$, $S=1$ and $x_f=0.9L$, this estimate gives about 18,200 s. The three-species calculation took 19,998 s to bring the mean gold down to $0.1C_0$, and 2016 s at $S=10$. The ratio is 9.92.

**Q:** Give me numbers for a wafer I might actually process.

**A:** Take a 300 µm wafer at 1273 K (1000 °C), phosphorus on both faces, and $C_0=10^{13}$ cm$^{-3}$. The constants are round values chosen for illustration, not a fit to gold in silicon:

- $C_s^{\rm eq}=10^{16}$, $C_i^{\rm eq}=10^{14}$ and $C_I^{\rm eq}=10^{11}$ cm$^{-3}$
- $D_i=10^{-5}$ and $D_I=5\times10^{-6}$ cm$^2$/s

One limit matters: the product $D_IC_I^{\rm eq}$ is here roughly seven times smaller than measured silicon self-diffusion and metal diffusion suggest. A sevenfold larger product would put this gold load below $C_*$ and shorten the cleaning times found below to about 36 min without injection and 4 min with it; the gain would still be about 9.

With the listed values $r=100$, and

$$C_*=\frac{100\times(5\times10^{-6})\times10^{11}}{10^{-5}}=5\times10^{12}\ \mathrm{cm^{-3}}.$$

Initially $C_s/C_*=2$, so the interior level should be $S/3$: 0.333 without injection and 3.33 with $S=10$. One fifth of the way through the cleaning time, the three-species calculation gives 0.335 and 3.29 at the midplane.

The sink holds $C_i=10^8$ cm$^{-3}$ at the face in both runs. The runs start with $C_s=C_0$ and a further $C_0/r$ (1%) as Au$_i$. The time for the mean gold to fall to $0.1C_0$ is 3675 s (61 min) for $S=1$ and 392 s (6.5 min) for $S=10$, a gain of 9.4. The reduced equation gives 3650 s and 364 s. Its larger error at $S=10$ comes mainly from the neglected storage, in about equal parts from the two mobile species. Filling the wafer to $C_I=10^{12}$ cm$^{-3}$ takes a tenth as many self-interstitials as there are gold atoms, and Au$_i$ holds up to $S/r=0.1$ times as much gold as the lattice sites do.

**Q:** If I wait long enough, do both wafers end equally clean?

**A:** Not with this sink. It fixes $C_i$ at the face at $C_{i0}=10^8$ cm$^{-3}$ whatever the value of $S$. After a long time all fluxes vanish, so $C_i=C_{i0}$ and $s=S$ throughout the wafer, and the original law gives

$$C_s^{\rm final}=\frac{rC_{i0}}{S}.$$

This is $10^{10}$ cm$^{-3}$ for $S=1$ and $10^9$ cm$^{-3}$ for $S=10$, as the long runs also show.

A sink that stores gold substitutionally behaves differently. If the same $s$ prevails in the sink and in the bulk, it lowers Au$_s$ in both by the same factor, and their ratio is unchanged. Injection then gives speed but no better final division of the gold.

**Q:** Is the phosphorus layer itself such a sink? It is heavily n-type, and gold can accept an electron.

**A:** That helps, but in this estimate it is far from sufficient. At fixed neutral Au$_i$ and $I$, the concentration of singly negative Au$_s$ rises as $n/n_i$, where $n_i$ is the intrinsic electron density. Neutrality, $n-n_i^2/n=N_D$, gives

$$\frac n{n_i}=\frac{N_D}{2n_i}+\sqrt{1+\left(\frac{N_D}{2n_i}\right)^2}.$$

For $N_D=2\times10^{20}$ and a rough $n_i=10^{19}$ cm$^{-3}$, this is 20. Degenerate statistics would alter it. A layer 0.5 µm deep that must hold nine times as much gold as the remaining 150 µm needs an enhancement of $9\times150/0.5=2700$. Other capture is required, such as gold–phosphorus pairing or precipitation. In this model injection explains the faster release of gold, while the strength of the sink is a separate assumption.

**Q:** What about vacancies? Gold could also leave its site by leaving a vacancy $V$ behind.

**A:** Yes, through Au$_s\rightleftharpoons$ Au$_i+V$. Its equilibrium is $C_s=rC_iC_V/C_V^{\rm eq}$. If self-interstitials and vacancies are also in equilibrium, $C_IC_V=C_I^{\rm eq}C_V^{\rm eq}$, so $C_V/C_V^{\rm eq}=1/s$ and the law $C_s=rC_i/s$ is unchanged.

The transport does change, because outflowing vacancies also permit release. This route makes one $V$ per Au$_i$, and recombination removes $I$ and $V$ together. The combination free of reaction terms is therefore $D_iC_i+D_IC_I-D_VC_V$. Setting it equal to its face value and dividing by $D_IC_I^{\rm eq}$ gives

$$\left(1+\frac{C_s}{C_*}\right)s-\frac ps=S-\frac pS,\qquad p=\frac{D_VC_V^{\rm eq}}{D_IC_I^{\rm eq}}.$$

With $p=1$ as a trial value, the reduced times become 2606 s for $S=1$ and 360 s for $S=10$. Vacancies help mainly the wafer without injection, so the gain falls from 10.0 to 7.2.

**Q:** How far should I trust this for a real furnace run?

**A:** The case stands for a two-sided phosphorus diffusion with an ideal sink, which holds $C_i$ low at the face however much gold arrives. A constant $S=10$ is a second strong assumption, since real injection varies during the run. By the $1/S$ law, a steady $S=5$ would roughly double the 6.5 min. Doping one face doubles the diffusion length and raises the time about fourfold, to 26 min, if the back face absorbs neither species. A back face that absorbs self-interstitials would weaken the benefit, as would carbon traps or dislocations.

Other corrections are smaller here. With barrier-free capture within 0.5 nm, Au$_i$ travels about 5.6 µm before kicking out a lattice atom, short compared with 150 µm, so local equilibrium is reasonable. A reaction barrier would lengthen that path. Bulk doping of $10^{15}$ cm$^{-3}$ changes $n/n_i$ by only $5\times10^{-5}$.

Releasing 90% of the gold consumes $0.9\times10^{13}\times0.015=1.35\times10^{11}$ self-interstitials per cm$^2$ of face, or $1.35\times10^{-5}$ per phosphorus atom in the layer. This excludes those lost at the surface, which injection must also replace to maintain $S$. The remaining values are in the numerical output.

## Numbers as computed

```
temperature 1273 K; kT 0.1097 eV
silicon site density 4.994e+22 cm^-3
inputs Cs_eq 1.0e+16, Ci_eq 1.0e+14, CI_eq 1.0e+11 cm^-3
inputs D_i 1.0e-05, D_I 5.0e-06 cm^2/s
ratio r 100; kick-out constant K 1.00e+13 cm^-3
kick-out free energy 2.450 eV
injection S 10; kT ln S 0.253 eV
wafer 300 um; half 150 um
initial gold 1.0e+13 cm^-3; sink C_i 1.0e+08 cm^-3
lattice sum: I 1006.5, Au_i 400.5, Au_s 806.5 (numbers)
lattice sum: I 1922.5, Au_i 400.5, Au_s 422.5 (numbers)
lattice sum: I 4193.7, Au_i 400.3, Au_s 193.7 (numbers)
lattice slope d ln Au_s / d ln I -0.9997
closed wafer S=1: Au_s fraction 0.9901
S=1: D_eff 9.901e-08 cm^2/s
closed wafer S=10: Au_s fraction 0.9091
S=10: D_eff 9.091e-07 cm^2/s
dilute decay: full 9.93674e-03, formula 9.96930e-03 1/s
C* 5.00e+12 cm^-3; initial C_s/C* 2.00
heavy load 1.0e+14 cm^-3: time S=1 19998 s
heavy load: reduced-equation time S=1 19987 s
heavy load: time S=10 2016 s
heavy load: time ratio 9.92
heavy midplane C_I/CI_eq: full 0.0477
heavy midplane C_I/CI_eq: formula 0.0476
example S=1: time to 10% gold 3675 s
  = 61.2 min; reduced equation 3650 s
  midplane C_I/CI_eq at 0.2 of this time 0.335
  predicted initial level S/(1+C_s/C*) 0.333
  final C_s 1.000e+10 cm^-3
  reduced time with vacancies 2606 s
example S=10: time to 10% gold 392 s
  = 6.5 min; reduced equation 364 s
  midplane C_I/CI_eq at 0.2 of this time 3.286
  predicted initial level S/(1+C_s/C*) 3.333
  final C_s 1.000e+09 cm^-3
  reduced time with vacancies 360 s
speed gain: full 9.37; reduced 10.03
speed gain with vacancies (transport ratio 1) 7.24
capture radius 0.50 nm
Au_i path before kick-out 5.64 um
intrinsic n 1.0e+19; bulk doping 1.0e+15 cm^-3
bulk n/n_i - 1 5.00e-05
P layer 2.0e+20 cm^-3, 0.50 um deep
P layer n/n_i 20.0
enhancement needed to store 90% 2700
I consumed per face 1.35e+11 cm^-2
I consumed per P atom 1.35e-05
```
